# Total energy and self-adjoint diffusion in the lowest-order spherical-harmonic Boltzmann equation: a numerical check

```python
"""Lowest-order spherical-harmonic Boltzmann equation in total energy.

Result under test: with f = f0 + khat.f1, kinetic energy e, band edge U(r),
force F = -grad U, total energy H = e + U and h(r,H) = f0(r,H-U),
  (grad + F d/de).[D (grad + F d/de) f0] = div[D(r,H-U) grad h] at fixed H,
where D = g v^2 tau/3, g = density of states, v = speed, tau = relaxation time.
The right side is a self-adjoint spatial operator for each H when the flux
vanishes at turning points. A barrier in a 4H-SiC channel is the example.
Device units inside the program: energy eV, length m, time s.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

# ---- Angular projection of the streaming operator (hbar = mass = 1) ----
ALPHA_TEST = 0.3


def energy_of_k(k):
    return (np.sqrt(1 + 2 * ALPHA_TEST * k**2) - 1) / (2 * ALPHA_TEST)


def k_and_speed(e):
    k = np.sqrt(2 * e * (1 + ALPHA_TEST * e))
    return k, k / (1 + 2 * ALPHA_TEST * e)


def f0_test(r, e):
    return np.exp(-e) * (1 + 0.3 * np.sin(r[0]) + 0.2 * e * r[1] + 0.1 * r[2]**2)


def f1_test(r, e):
    return e * np.exp(-0.7 * e) * np.array(
        [np.cos(r[0]) + 0.1 * r[1], 0.5 + 0.2 * r[0] * r[2], 0.3 * e * r[2]])


def f_test(r, kvec):
    k = np.linalg.norm(kvec)
    e = energy_of_k(k)
    return f0_test(r, e) + f1_test(r, e) @ kvec / k


def weighted_flux(r, e):
    k, v = k_and_speed(e)
    return (k**2 / v) * v * f1_test(r, e) / 3


point = np.array([0.4, -0.3, 0.7])
force = np.array([0.5, -0.8, 0.3])
e_test = 0.9
k_test, v_test = k_and_speed(e_test)
step = 1e-4
average, moment = 0.0, np.zeros(3)
nodes, weights = np.polynomial.legendre.leggauss(10)
for c, wt in zip(nodes, weights):
    for angle in 2 * np.pi * np.arange(16) / 16:
        s = np.sqrt(1 - c * c)
        n = np.array([s * np.cos(angle), s * np.sin(angle), c])
        stream = (f_test(point + step * v_test * n, k_test * n + step * force)
                  - f_test(point - step * v_test * n, k_test * n - step * force)
                  ) / (2 * step)
        average += wt * stream / 32
        moment += 3 * wt * stream * n / 32
expected_average, expected_moment = 0.0, np.zeros(3)
for i in range(3):
    dr = np.eye(3)[i] * step
    de = force[i] * step
    expected_average += (weighted_flux(point + dr, e_test + de)[i]
                         - weighted_flux(point - dr, e_test - de)[i]) / (2 * step)
    expected_moment[i] = v_test * (f0_test(point + dr, e_test + de)
                                   - f0_test(point - dr, e_test - de)) / (2 * step)
expected_average /= k_test**2 / v_test
projection_error = max(abs(average - expected_average),
                       np.max(np.abs(moment - expected_moment)))
assert projection_error < 1e-6  # second-order differences with step 1e-4

# ---- Change of variable, two space dimensions and a moving potential ----
X, Y, E, H, T = sp.symbols("x y e H t", real=True)
U_sym = sp.sin(X) * sp.cos(Y) / 3 + X * Y * T / 5
h_sym = sp.exp(-H) * (1 + X**2 * H + sp.sin(Y * H) + T * X * H**2)
D_sym = E * (1 + E / 4) * (2 + sp.cos(X + 2 * Y))
f_sym = h_sym.subs(H, E + U_sym)
four_terms = [0, 0, 0, 0]
total_form = 0
for q in (X, Y):
    Fq = -sp.diff(U_sym, q)
    four_terms[0] += sp.diff(D_sym * sp.diff(f_sym, q), q)
    four_terms[1] += sp.diff(D_sym * Fq * sp.diff(f_sym, E), q)
    four_terms[2] += Fq * sp.diff(D_sym * sp.diff(f_sym, q), E)
    four_terms[3] += Fq**2 * sp.diff(D_sym * sp.diff(f_sym, E), E)
    total_form += sp.diff(D_sym.subs(E, H - U_sym) * sp.diff(h_sym, q), q)
place = {X: sp.Rational(2, 5), Y: sp.Rational(7, 10), T: sp.Rational(3, 10)}
e_place = sp.Rational(4, 5)
H_place = e_place + U_sym.subs(place)


def at_kinetic(expr):
    return float(expr.subs({**place, E: e_place}).evalf(25))


def at_total(expr):
    return float(expr.subs(place).subs(H, H_place).evalf(25))


term_values = [at_kinetic(a) for a in four_terms]
total_value = at_total(total_form)
assert abs(sum(term_values) - total_value) < 1e-11
time_kinetic = at_kinetic(sp.diff(f_sym, T))
time_total = at_total(sp.diff(h_sym, T))
time_extra = at_total(sp.diff(U_sym, T) * sp.diff(h_sym, H))
assert abs(time_kinetic - time_total - time_extra) < 1e-11
assert abs(time_extra) > 1e-3

# ---- Symmetry in (x,e): the whole operator and one mixed term ----
D_poly, F_poly = E * (1 + X), -X
u_poly = X * (1 - X) * (1 - E)**2
w_poly = u_poly * X * (1 + E)


def along_force(a):
    return sp.diff(a, X) + F_poly * sp.diff(a, E)


def whole(a):
    return along_force(D_poly * along_force(a))


def mixed(a):
    return sp.diff(D_poly * F_poly * sp.diff(a, E), X)


def inner(a, b):
    return sp.integrate(sp.expand(a * b), (X, 0, 1), (E, 0, 1))


whole_uw, whole_wu = inner(u_poly, whole(w_poly)), inner(w_poly, whole(u_poly))
mixed_uw, mixed_wu = inner(u_poly, mixed(w_poly)), inner(w_poly, mixed(u_poly))
assert whole_uw == whole_wu and whole_uw != 0
assert mixed_uw != mixed_wu

# ---- Turning point at x = a: regular functions and a flux-carrying one ----
level = 0.6
a_turn = np.sqrt(level)


def minus_div(x, d1, d2):
    depth = level - x * x
    return 3 * x * np.sqrt(depth) * d1 - depth**1.5 * d2


regular_1 = quad(lambda x: x * minus_div(x, 3 * x * x, 6 * x), 0, a_turn)[0]
regular_2 = quad(lambda x: x**3 * minus_div(x, 1.0, 0.0), 0, a_turn)[0]
assert abs(regular_1 - regular_2) < 1e-8
# With D = level - x^2, w = artanh(x/a)/a has unit D w' and L w = 0.
# For u = x, L u = 2x, so any nonzero integral of w L u breaks symmetry.
log_defect = quad(lambda x: 2 * x * np.arctanh(x / a_turn) / a_turn, 0, a_turn)[0]
assert abs(log_defect - a_turn) < 1e-6

# ---- Flux at one H: non-conservative finite differences against integral ----
cells = 1000
z = np.linspace(0, 1, cells + 1)
dz = z[1]
D_line = (1.3 - np.sin(np.pi * z)**2)**1.5
D_slope = (-1.5 * np.sqrt(1.3 - np.sin(np.pi * z)**2)
           * np.pi * np.sin(2 * np.pi * z))
lower = D_line[1:-1] / dz**2 - D_slope[1:-1] / (2 * dz)
upper = D_line[1:-1] / dz**2 + D_slope[1:-1] / (2 * dz)
matrix = diags([lower[1:], -2 * D_line[1:-1] / dz**2, upper[:-1]],
               [-1, 0, 1], format="csc")
rhs_line = np.zeros(cells - 1)
rhs_line[0] = -lower[0]
h_line = np.r_[1.0, spsolve(matrix, rhs_line), 0.0]
mid = cells // 4
flux_solved = -D_line[mid] * (h_line[mid + 1] - h_line[mid - 1]) / (2 * dz)
flux_formula = 1 / quad(lambda x: (1.3 - np.sin(np.pi * x)**2)**-1.5, 0, 1)[0]
assert abs(flux_solved / flux_formula - 1) < 1e-3  # second-order mesh error

# ---- Device: rough typical values for n-type 4H-SiC ----
q_e, hbar, m0 = const.e, const.hbar, const.m_e
masses = np.array([0.58, 0.31, 0.33])   # last one along the c axis
m_dos = np.prod(masses)**(1 / 3)
m_eff = m_dos * m0
valleys, alpha = 3, 0.3                 # alpha in 1/eV
phonon = 0.085
acoustic_300, optical_strength = 6e12, 3e13   # 1/s, at reference energy 0.1 eV
length, barrier, bias = 1000e-9, 0.4, 0.2
density = 1e22                          # contact electrons per m^3
temperature = 500.0
permittivity = 9.7 * const.epsilon_0
breakdown, second_band, frequency = 3.0, 0.12, 10e9


def dos(e):
    e = np.maximum(e, 0)
    k = np.sqrt(2 * m_eff * q_e * e * (1 + alpha * e)) / hbar
    return valleys * k * m_eff * (1 + 2 * alpha * e) * q_e / (np.pi * hbar)**2


def speed(e):
    e = np.maximum(e, 0)
    return np.sqrt(2 * q_e * e * (1 + alpha * e) / m_eff) / (1 + 2 * alpha * e)


def thermal(temp):
    kt = const.k * temp / q_e
    return kt, 1 / np.expm1(phonon / kt)


def rate(e, temp):
    occupation = thermal(temp)[1]
    e = np.maximum(e, 0)
    return (acoustic_300 * temp / 300 * dos(e) + optical_strength
            * ((occupation + 1) * dos(e - phonon) + occupation * dos(e + phonon))
            ) / dos(0.1)


def diffusion(e, temp):
    return dos(e) * speed(e)**2 / (3 * rate(e, temp))


def potential(x):
    return (barrier * np.sin(np.pi * x / length)**2
            - bias * np.sin(np.pi * x / (2 * length))**2)


def boltzmann_integral(function, temp):
    kt = thermal(temp)[0]
    root = np.linspace(0, np.sqrt(40 * kt), 20001)   # e = root^2
    return simpson(2 * root * function(root**2) * np.exp(-root**2 / kt), x=root)


def mobility(temp):
    return (boltzmann_integral(lambda e: diffusion(e, temp), temp)
            / (thermal(temp)[0] * boltzmann_integral(dos, temp)))


def device(temp, nx, steps):
    """Solve h = C exp(-H/kT)[b+(1-b)psi], psi = 1 and 0 at the contacts."""
    kt, occupation = thermal(temp)
    x = np.linspace(0, length, nx + 1)
    dx = x[1]
    dH = phonon / steps
    Hgrid = np.arange(-bias + dH / 2, 1.1, dH)
    boltz = np.exp(-Hgrid / kt)[:, None]
    kinetic = Hgrid[:, None] - potential(x)
    allowed = kinetic > 0
    along = (boltz * diffusion(Hgrid[:, None] - potential(x[:-1] + dx / 2), temp)
             / dx * (allowed[:, :-1] & allowed[:, 1:]))
    across = (boltz[:-steps] * occupation * optical_strength / dos(0.1) * dx
              * dos(kinetic[:-steps]) * dos(kinetic[steps:]))
    index = np.arange(kinetic.size).reshape(kinetic.shape)
    a = np.r_[index[:, :-1].ravel(), index[:-steps].ravel()]
    b = np.r_[index[:, 1:].ravel(), index[steps:].ravel()]
    c = np.r_[along.ravel(), across.ravel()]
    lap = coo_matrix((np.r_[-c, -c, c, c], (np.r_[a, b, a, b], np.r_[b, a, a, b])),
                     shape=(index.size, index.size)).tocsr()
    psi = np.zeros(kinetic.shape)
    psi[:, 0] = 1
    free = allowed.copy()
    free[:, [0, -1]] = False
    f = np.flatnonzero(free)
    rows = lap[f]
    inside = rows[:, f]
    scale = 1 / np.sqrt(inside.diagonal())
    scaled = (diags(scale) @ inside @ diags(scale)).tocsc()
    solution = spsolve(scaled, -scale * (rows @ psi.ravel()),
                       permc_spec="MMD_AT_PLUS_A")
    psi.flat[f] = scale * solution
    spectrum = along * (psi[:, :-1] - psi[:, 1:]) * dH
    flux = spectrum.sum(axis=0)
    open_rows = np.all(along > 0, axis=1)
    elastic = np.sum(dH / np.sum(1 / along[open_rows], axis=1))
    thermalised = 1 / np.sum(1 / (along.sum(axis=0) * dH))
    prefactor = density / boltzmann_integral(dos, temp)
    b_right = np.exp(-bias / kt)
    to_current = q_e * prefactor * (1 - b_right) * 1e-4   # A/cm2
    f0 = prefactor * boltz * (b_right + (1 - b_right) * psi) * allowed
    random_flux = np.sum(dos(kinetic) * speed(kinetic) * f0, axis=0) * dH
    share = 3 * prefactor * (1 - b_right) * flux.mean() / random_flux
    carried = (Hgrid[:, None] * spectrum).sum(axis=0) / flux
    return {"full": flux.mean() * to_current, "elastic": elastic * to_current,
            "thermalised": thermalised * to_current,
            "spread": np.ptp(flux) / flux.mean(), "share": share.max(),
            "carried": carried, "prefactor": prefactor, "unit": to_current}


# Phonon exchange written as gain minus loss, against its symmetric form.
kT, n_phonon = thermal(temperature)
phi_low, phi_high, H_low = 0.7, 0.2, 0.13
gain_loss = ((n_phonon + 1) * np.exp(-(H_low + phonon) / kT) * phi_high
             - n_phonon * np.exp(-H_low / kT) * phi_low)
symmetric = n_phonon * np.exp(-H_low / kT) * (phi_high - phi_low)
assert abs(gain_loss / symmetric - 1) < 1e-12

fine = device(temperature, 200, 10)
coarse = device(temperature, 100, 5)
hotter = device(temperature + 10, 200, 10)
assert fine["spread"] < 1e-6
assert abs(coarse["full"] / fine["full"] - 1) < 0.02   # coarse mesh error
assert fine["elastic"] < fine["full"] < fine["thermalised"]

xf = np.linspace(0, length, 20001)
Uf = potential(xf)
top = int(np.argmax(Uf))
peak = Uf[top]
b_right = np.exp(-bias / kT)
mu = mobility(temperature)
drift_diffusion = (q_e * density * mu * kT * (1 - b_right)
                   / simpson(np.exp(Uf / kT), x=xf) * 1e-4)
assert abs(drift_diffusion / fine["thermalised"] - 1) < 0.01  # energy mesh error
excess = np.linspace(0, 0.75, 601)[1:]
xs = np.linspace(0, length, 2001)
conductance = np.array([1 / simpson(1 / diffusion(peak + d - potential(xs),
                                                 temperature), x=xs)
                        for d in excess])
elastic_integral = simpson(np.r_[0, conductance * np.exp(-(peak + excess) / kT)],
                           x=np.r_[0, excess]) * fine["unit"]
assert abs(elastic_integral / fine["elastic"] - 1) < 0.02  # energy mesh error

# ---- Sizes of neglected effects ----
field = np.max(np.abs(np.gradient(Uf, xf))) * 1e-8           # MV/cm
thermionic = (fine["unit"] * np.exp(-peak / kT)
              * boltzmann_integral(lambda e: dos(e) * speed(e) / 4, temperature))
dx_small = xf[1]
curvature = -(Uf[top + 1] - 2 * Uf[top] + Uf[top - 1]) / dx_small**2
barrier_quantum = hbar * np.sqrt(curvature * q_e / m_eff) / q_e
tunnel = (barrier_quantum / kT)**2 / 24
width = simpson(np.exp((Uf - peak) / kT), x=xf)
space_charge = q_e * density * np.exp(-peak / kT) * width**2 / (8 * permittivity)
e_typical = 1.5 * kT
screening_sq = permittivity * kT / (q_e * density)
g2 = 8 * m_eff * e_typical * q_e * screening_sq / hbar**2
impurity = (density * q_e**4 * (np.log(1 + g2) - g2 / (1 + g2))
            / (16 * np.pi * np.sqrt(2 * m_eff) * permittivity**2
               * (e_typical * q_e)**1.5))
phonon_rate = rate(e_typical, temperature)
tau_mean = mu * m_eff / q_e
path = speed(e_typical) / phonon_rate

print(f"Projection, largest error: {projection_error:.1e}")
for name, value in zip(("space-space", "space-energy", "energy-space",
                        "energy-energy"), term_values):
    print(f"Kinetic form, {name} term: {value:.6f}")
print(f"Sum of the four terms: {sum(term_values):.6f}")
print(f"Total-energy diffusion term: {total_value:.6f}")
print(f"Time derivative at fixed kinetic energy: {time_kinetic:.6f}")
print(f"Time derivative at fixed total energy: {time_total:.6f}")
print(f"Moving-potential term: {time_extra:.6f}")
print(f"Whole operator <u,Aw>, <w,Au>: {float(whole_uw):.6f}, {float(whole_wu):.6f}")
print(f"One mixed term <u,Mw>, <w,Mu>: {float(mixed_uw):.6f}, {float(mixed_wu):.6f}")
print(f"Turning point, regular pair: {regular_1:.6f}, {regular_2:.6f}")
print(f"Turning point, defect of log solution: {log_defect:.6f}")
print(f"Fixed-H flux, solved and formula: {flux_solved:.6f}, {flux_formula:.6f}")
print(f"Rough masses (m0): {masses[0]}, {masses[1]}, {masses[2]} (c axis)")
print(f"Density-of-states mass per valley: {m_dos:.3f} m0; valleys: {valleys}")
print(f"Nonparabolicity: {alpha} 1/eV; phonon energy: {phonon} eV")
print(f"Acoustic rate at 0.1 eV, 300 K: {acoustic_300:.1e} 1/s")
print(f"Optical strength at 0.1 eV: {optical_strength:.1e} 1/s")
print(f"Length: {length*1e9:.0f} nm; barrier parameter: {barrier} eV")
print(f"Bias: {bias} V; contact density: {density*1e-6:.1e} cm^-3")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Phonon occupation: {n_phonon:.4f}")
print(f"Mobility at 300 K: {mobility(300)*1e4:.0f} cm2/Vs")
print(f"Mobility at 500 K: {mu*1e4:.0f} cm2/Vs")
print(f"Barrier top: {peak:.4f} eV at {xf[top]*1e9:.1f} nm")
print(f"Effective barrier width: {width*1e9:.1f} nm")
print(f"Mean free path at 1.5 kT: {path*1e9:.1f} nm")
print(f"Current, no inelastic exchange: {fine['elastic']:.4f} A/cm2")
print(f"Current, full phonon exchange: {fine['full']:.4f} A/cm2")
print(f"Current, thermalised limit: {fine['thermalised']:.4f} A/cm2")
print(f"Current, drift-diffusion formula: {drift_diffusion:.4f} A/cm2")
print(f"Current, elastic integral: {elastic_integral:.4f} A/cm2")
print(f"Full current, coarse mesh: {coarse['full']:.4f} A/cm2")
print(f"Relative spread of current along x: {fine['spread']:.1e}")
for cell in (0, int(xf[top] / length * 200), 199):
    print(f"Mean H carried at {(cell+0.5)*length/200*1e9:.1f} nm: "
          f"{fine['carried'][cell]:.4f} eV")
print(f"Largest energy-integrated first-harmonic share 3J/<v f0>: {fine['share']:.3f}")
print(f"Full current / thermionic limit: {fine['full']/thermionic:.3f}")
print(f"Tunnelling correction at barrier top: {tunnel:.1e}")
print(f"Largest occupation at contact: {fine['prefactor']:.1e}")
print(f"Mass anisotropy, c-axis diffusion factor: {m_dos/masses[2]:.3f}")
print(f"Second band at rough {second_band} eV, factor: {np.exp(-second_band/kT):.3f}")
print(f"Impurity momentum-relaxation rate / phonon rate at 1.5 kT: {impurity/phonon_rate:.3f}")
print(f"Mobile-charge potential at barrier: {space_charge*1e3:.3f} mV")
print(f"Peak field: {field:.4f} MV/cm; rough breakdown: {breakdown} MV/cm")
print(f"Current ratio for 10 K rise: {hotter['full']/fine['full']:.3f}")
print(f"Omega tau (tau from mobility) at {frequency/1e9:.0f} GHz: {2*np.pi*frequency*tau_mean:.4f}")
print("no test failed")
```

Output:

```
Projection, largest error: 1.2e-09
Kinetic form, space-space term: 0.322303
Kinetic form, space-energy term: -0.252407
Kinetic form, energy-space term: -0.231930
Kinetic form, energy-energy term: -0.076905
Sum of the four terms: -0.238939
Total-energy diffusion term: -0.238939
Time derivative at fixed kinetic energy: 0.114032
Time derivative at fixed total energy: 0.134301
Moving-potential term: -0.020269
Whole operator <u,Aw>, <w,Au>: -0.012050, -0.012050
One mixed term <u,Mw>, <w,Mu>: 0.003095, 0.000635
Turning point, regular pair: 0.063617, 0.063617
Turning point, defect of log solution: 0.774597
Fixed-H flux, solved and formula: 0.448200, 0.448199
Rough masses (m0): 0.58, 0.31, 0.33 (c axis)
Density-of-states mass per valley: 0.390 m0; valleys: 3
Nonparabolicity: 0.3 1/eV; phonon energy: 0.085 eV
Acoustic rate at 0.1 eV, 300 K: 6.0e+12 1/s
Optical strength at 0.1 eV: 3.0e+13 1/s
Length: 1000 nm; barrier parameter: 0.4 eV
Bias: 0.2 V; contact density: 1.0e+16 cm^-3
Temperature: 500 K; kT: 0.04309 eV
Phonon occupation: 0.1615
Mobility at 300 K: 722 cm2/Vs
Mobility at 500 K: 213 cm2/Vs
Barrier top: 0.3062 eV at 460.1 nm
Effective barrier width: 193.1 nm
Mean free path at 1.5 kT: 16.8 nm
Current, no inelastic exchange: 0.2348 A/cm2
Current, full phonon exchange: 0.5948 A/cm2
Current, thermalised limit: 0.6169 A/cm2
Current, drift-diffusion formula: 0.6169 A/cm2
Current, elastic integral: 0.2381 A/cm2
Full current, coarse mesh: 0.5970 A/cm2
Relative spread of current along x: 2.4e-11
Mean H carried at 2.5 nm: 0.0737 eV
Mean H carried at 462.5 nm: 0.3776 eV
Mean H carried at 997.5 nm: -0.1279 eV
Largest energy-integrated first-harmonic share 3J/<v f0>: 0.254
Full current / thermionic limit: 0.084
Tunnelling correction at barrier top: 3.4e-05
Largest occupation at contact: 2.4e-04
Mass anisotropy, c-axis diffusion factor: 1.182
Second band at rough 0.12 eV, factor: 0.062
Impurity momentum-relaxation rate / phonon rate at 1.5 kT: 0.011
Mobile-charge potential at barrier: 0.071 mV
Peak field: 0.0148 MV/cm; rough breakdown: 3.0 MV/cm
Current ratio for 10 K rise: 1.110
Omega tau (tau from mobility) at 10 GHz: 0.0030
no test failed
```
